# Equivalent Stress Time for Oxide Lifetime under a Varying Stress History: test program

```python
# Result under test: if stress only changes the speed A of one damage clock,
# the failed fraction under a varying stress is F(t) = G(xi(t)), where
# xi(t) = integral of A dt and G is the failed fraction at reference stress.
# Symbols: E field (MV/cm), T temperature (K), A acceleration relative to the
# test condition, xi equivalent test time (s), eta Weibull scale (s),
# beta Weibull slope, r defect rate of one oxide cell at the test condition.
# Oxide parameters are rough typical values for a 7 nm SiO2 gate oxide.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import i0

k_ev = const.k / const.e
gamma, e_act = 3.5, 0.7            # cm/MV, eV
e_test, t_test = 10.0, 398.15      # MV/cm, K
beta, eta_test = 4, 1000.0
thickness = 7.0                    # nm
columns_test, area_ratio = 1e10, 100.0


def accel(field, temp=t_test, slope=gamma):
    thermal = np.exp(-e_act / k_ev * (1 / temp - 1 / t_test))
    return np.exp(slope * (field - e_test)) * thermal


def weibull(xi, eta):
    return -np.expm1(-(xi / eta) ** beta)


def column_generator(rate, cells=beta):
    # State j = number of defective cells; the last state is failure.
    gen = np.zeros((cells + 1, cells + 1))
    for j in range(cells):
        gen[j, j] = -(cells - j) * rate
        gen[j + 1, j] = (cells - j) * rate
    return gen


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# Test: damage chain integrated in real time under a smoothly varying field.
rate_demo = 1 / 300.0
gen_demo = column_generator(rate_demo)
start = np.eye(beta + 1)[0]


def wavy_field(t):
    return 9.5 + 0.5 * np.sin(2 * np.pi * t / 700) + 0.0002 * t


t_end = 1500.0
sol = solve_ivp(lambda t, p: accel(wavy_field(t)) * (gen_demo @ p),
                (0, t_end), start, rtol=1e-10, atol=1e-13, max_step=20)
f_real_time = sol.y[-1, -1]
xi_wavy = quad(lambda t: accel(wavy_field(t)), 0, t_end, limit=200)[0]
f_clock = expm(gen_demo * xi_wavy)[-1, 0]
assert abs(f_real_time - f_clock) < 1e-7
assert abs(f_clock - (1 - np.exp(-rate_demo * xi_wavy)) ** beta) < 1e-10

# Test: life fractions add to one, with quantile lives found numerically.
steps = [(9.0, 20000.0), (10.0, 300.0)]
state = start
for field, duration in steps:
    state = expm(accel(field) * gen_demo * duration) @ state
f_steps = state[-1]
life_sum = 0.0
for field, duration in steps:
    life = brentq(lambda t: expm(accel(field) * gen_demo * t)[-1, 0]
                  - f_steps, 1.0, 1e6, xtol=1e-8)
    life_sum += duration / life
assert abs(life_sum - 1) < 1e-7


# Rival hazard: same constant-stress law, but calendar age sets the hazard.
def rival_exposure(history, power=beta):
    total, now = 0.0, 0.0
    for field, duration in history:
        total += quad(lambda t: power * t ** (power - 1)
                      * (accel(field) / eta_test) ** power,
                      now, now + duration)[0]
        now += duration
    return total


# Hazard of the common clock, integrated over calendar time.
def clock_exposure(history):
    total, xi_now = 0.0, 0.0
    for field, duration in history:
        a = accel(field)
        total += quad(lambda u: a * beta * (xi_now + a * u) ** (beta - 1)
                      / eta_test ** beta, 0, duration)[0]
        xi_now += a * duration
    return total


xi_steps = sum(accel(f) * d for f, d in steps)
f_two_step = weibull(xi_steps, eta_test)
rival_up = -np.expm1(-rival_exposure(steps))
rival_down = -np.expm1(-rival_exposure(steps[::-1]))
for order in (steps, steps[::-1]):
    assert abs(-np.expm1(-clock_exposure(order)) - f_two_step) < 1e-9
    assert abs(rival_exposure(order, 1) - xi_steps / eta_test) < 1e-9
single = [(9.0, 20000.0)]
assert abs(rival_exposure(single) - clock_exposure(single)) < 1e-9
assert abs(rival_up - f_two_step) > 0.1
assert abs(rival_down - f_two_step) > 0.1


# Two sequential damage stages: equal or unequal field acceleration.
def two_stage(history, slope_1, slope_2):
    p = np.array([1.0, 0.0, 0.0])
    for field, duration in history:
        a = accel(field, slope=slope_1) / 500
        b = accel(field, slope=slope_2) / 500
        p = expm(np.array([[-a, 0, 0], [a, -b, 0], [0, b, 0]])
                 * duration) @ p
    return p[-1]


slope_second = 1.5
stage_up = two_stage(steps, gamma, slope_second)
stage_down = two_stage(steps[::-1], gamma, slope_second)
assert abs(stage_up - stage_down) > 0.01
assert abs(two_stage(steps, gamma, gamma)
           - two_stage(steps[::-1], gamma, gamma)) < 1e-10

# Weibull limit of many columns.
rate_cell = 1 / (eta_test * columns_test ** (1 / beta))


def many_columns(xi, number):
    q = -np.expm1(-rate_cell * xi)
    return -number * np.log1p(-q ** beta)


exposure_at_eta = many_columns(eta_test, columns_test)
assert abs(exposure_at_eta - 1) < 0.01

# Daily mission: hours, field, temperature.
mission = [("standby", 16.0, 5.0, 328.15), ("active", 7.9, 5.5, 378.15),
           ("overshoot", 0.1, 7.0, 398.15)]
days = 3650
eta_product = eta_test * area_ratio ** (-1 / beta)


def daily_xi(law):
    return sum(3600 * h * law(f, t) for _, h, f, t in mission)


xi_day = daily_xi(accel)
xi_ten = days * xi_day
f_ten = weibull(xi_ten, eta_product)
exact_columns = -np.expm1(-many_columns(xi_ten, columns_test * area_ratio))
assert abs(exact_columns / f_ten - 1) < 1e-3

# Test: daily transition matrices in calendar time, repeated for ten years.
rate_fast = 1 / 100.0
gen_fast = column_generator(rate_fast)
day_matrix = np.eye(beta + 1)
for _, hours, field, temp in mission:
    day_matrix = expm(gen_fast * accel(field, temp) * 3600 * hours) @ day_matrix
f_matrix = np.linalg.matrix_power(day_matrix, days)[-1, 0]
f_formula = (-np.expm1(-rate_fast * xi_ten)) ** beta
assert abs(f_matrix / f_formula - 1) < 1e-7

target = 1e-4
xi_target = eta_product * (-np.log1p(-target)) ** (1 / beta)
years_target = xi_target / xi_day / 365
xi_over = 3600 * mission[2][1] * accel(mission[2][2], mission[2][3])
years_no_over = xi_target / (xi_day - xi_over) / 365
mean_field = sum(h * f for _, h, f, _ in mission) / 24
mean_temp = sum(h * t for _, h, _, t in mission) / 24
mean_ratio = xi_day / (86400 * accel(mean_field, mean_temp))
assert xi_over / xi_day > 0.5 and mean_ratio > 1

# Ripple and ramp, each against quadrature in time.
ripple = 0.5
ripple_quad = quad(lambda u: accel(5 + ripple * np.sin(2 * np.pi * u))
                   / accel(5.0), 0, 1)[0]
ripple_factor = i0(gamma * ripple)
assert abs(ripple_quad / ripple_factor - 1) < 1e-8
ramp = 1.0
ramp_field = e_test + np.log(gamma * ramp * eta_test) / gamma
ramp_time = brentq(lambda t: quad(lambda u: accel(ramp * u), 0, t,
                                  epsabs=1e-9, epsrel=1e-10)[0] - eta_test,
                   5, 16)
assert abs(ramp * ramp_time - ramp_field) < 1e-6


# Neglected effects, for the numbers of the example.
def reciprocal_law(field, temp):
    return (np.exp(-gamma * e_test ** 2 * (1 / field - 1 / e_test))
            * accel(e_test, temp))


def coupled_law(field, temp):
    return accel(field, temp, gamma * t_test / temp)


xi_recip = days * daily_xi(reciprocal_law)
xi_coupled = days * daily_xi(coupled_law)
xi_low = days * daily_xi(lambda f, t: accel(f, t, gamma - 0.5))
xi_high = days * daily_xi(lambda f, t: accel(f, t, gamma + 0.5))
thin_field = 7.0 * thickness / (thickness - 1)
thin_factor = accel(thin_field) / accel(7.0)
trap_density = 1e16                # m^-2, sheet in mid-oxide
trap_field = const.e * trap_density / (2 * 3.9 * const.epsilon_0) / 1e8
trap_factor = np.exp(gamma * trap_field)
spread = 0.1                       # MV/cm, fixed offset of each part
f_spread = quad(lambda z: weibull(xi_ten * np.exp(gamma * spread * z),
                                  eta_product)
                * np.exp(-z * z / 2) / np.sqrt(2 * np.pi), -8, 8,
                epsabs=1e-13, limit=200)[0]
spread_factor = np.exp((beta * gamma * spread) ** 2 / 2)
assert abs(f_spread / f_ten / spread_factor - 1) < 0.02


def tunnel_heating(field):
    # Fowler-Nordheim current, heat flow through 0.5 mm Si at 100 W/(m K).
    f, barrier, mass = field * 1e8, 3.1 * const.e, 0.42 * const.m_e
    pre = const.e ** 3 * const.m_e / (8 * np.pi * const.h * barrier * mass)
    slope = (8 * np.pi * np.sqrt(2 * mass) * barrier ** 1.5
             / (3 * const.h * const.e))
    current = pre * f ** 2 * np.exp(-slope / f)
    return current, current * f * thickness * 1e-9 * 0.5e-3 / 100


j_test, heat_test = tunnel_heating(e_test)
j_ramp, heat_ramp = tunnel_heating(ramp_field)
assert heat_ramp < 1.0

show("Field acceleration gamma", gamma, "cm/MV")
show("Activation energy", e_act, "eV")
show("Weibull slope", beta)
show("Test field", e_test, "MV/cm")
show("Test temperature", t_test, "K", ".2f")
show("Test-capacitor Weibull scale", eta_test, "s")
show("Product/test area ratio", area_ratio)
show("Product Weibull scale at test stress", eta_product, "s")
show("Chain, wavy field: equivalent time", xi_wavy, "s", ".3f")
show("Chain, wavy field: F real-time", f_real_time, "", ".7f")
show("Chain, wavy field: F from clock", f_clock, "", ".7f")
show("Two-step life-fraction sum", life_sum, "", ".7f")
show("A at 9 MV/cm, test temperature", accel(9.0))
show("Two-step equivalent time (20000 s + 300 s)", xi_steps, "s")
show("Two-step F, common clock, either order", f_two_step)
show("Two-step F, rival hazard, 9 then 10 MV/cm", rival_up)
show("Two-step F, rival hazard, 10 then 9 MV/cm", rival_down)
show("Second-stage gamma in two-stage chain", slope_second, "cm/MV")
show("Two-stage F, 9 then 10 MV/cm", stage_up)
show("Two-stage F, 10 then 9 MV/cm", stage_down)
show("Columns in test capacitor", columns_test)
show("Column-model exposure at xi=eta (Weibull: 1)", exposure_at_eta)
for name, hours, field, temp in mission:
    a = accel(field, temp)
    print(f"{name}: {hours} h, {field} MV/cm, {temp} K, A={a:.4g}, "
          f"xi={3600 * hours * a:.4g} s/day")
show("Daily equivalent test time", xi_day, "s")
show("Overshoot share of daily exposure", 100 * xi_over / xi_day, "%")
show("Ten-year equivalent test time (3650 days)", xi_ten, "s")
show("Ten-year product failed fraction", 1e6 * f_ten, "ppm")
show("Equivalent test time to 100 ppm", xi_target, "s")
show("Time to 100 ppm", years_target, "years of 365 days")
show("Time to 100 ppm, overshoot period unstressed", years_no_over, "years")
show("Mean field", mean_field, "MV/cm")
show("Mean temperature", mean_temp, "K", ".2f")
show("True exposure / exposure at mean stress", mean_ratio)
show("Ripple 0.5 MV/cm amplitude: mean rate factor", ripple_factor)
show("Ramp 1 MV/cm/s: 63.2% breakdown field", ramp_field, "MV/cm")
show("Neglected, reciprocal-field law: ten-year xi", xi_recip, "s")
show("Neglected, reciprocal-field law: ten-year F",
     1e6 * weibull(xi_recip, eta_product), "ppm")
show("Neglected, field-temperature coupling: ten-year xi", xi_coupled, "s")
show("Gamma 3.0 cm/MV: ten-year F", 1e6 * weibull(xi_low, eta_product), "ppm")
show("Gamma 4.0 cm/MV: ten-year F", 1e6 * weibull(xi_high, eta_product), "ppm")
show("1 nm thin spot: overshoot field", thin_field, "MV/cm")
show("1 nm thin spot: overshoot rate factor", thin_factor)
show("Trapped sheet 1e12 cm^-2: field shift", trap_field, "MV/cm")
show("Trapped sheet: rate factor", trap_factor)
show("Field spread 0.1 MV/cm: ten-year mean F", 1e6 * f_spread, "ppm")
show("Field spread: small-F factor", spread_factor)
show("Tunnel current at test field", j_test / 1e4, "A/cm^2")
show("Tunnel heating at test field", heat_test, "K")
show("Tunnel current at ramp breakdown", j_ramp / 1e4, "A/cm^2")
show("Tunnel heating at ramp breakdown", heat_ramp, "K")
print("all good")
```

Printed output:

```
Field acceleration gamma: 3.5 cm/MV
Activation energy: 0.7 eV
Weibull slope: 4
Test field: 10 MV/cm
Test temperature: 398.15 K
Test-capacitor Weibull scale: 1000 s
Product/test area ratio: 100
Product Weibull scale at test stress: 316.2 s
Chain, wavy field: equivalent time: 826.134 s
Chain, wavy field: F real-time: 0.7685722
Chain, wavy field: F from clock: 0.7685722
Two-step life-fraction sum: 1.0000000
A at 9 MV/cm, test temperature: 0.0302
Two-step equivalent time (20000 s + 300 s): 903.9 s
Two-step F, common clock, either order: 0.4871
Two-step F, rival hazard, 9 then 10 MV/cm: 1
Two-step F, rival hazard, 10 then 9 MV/cm: 0.1387
Second-stage gamma in two-stage chain: 1.5 cm/MV
Two-stage F, 9 then 10 MV/cm: 0.7119
Two-stage F, 10 then 9 MV/cm: 0.8103
Columns in test capacitor: 1e+10
Column-model exposure at xi=eta (Weibull: 1): 0.9937
standby: 16.0 h, 5.0 MV/cm, 328.15 K, A=3.234e-10, xi=1.863e-05 s/day
active: 7.9 h, 5.5 MV/cm, 378.15 K, A=4.912e-08, xi=0.001397 s/day
overshoot: 0.1 h, 7.0 MV/cm, 398.15 K, A=2.754e-05, xi=0.009913 s/day
Daily equivalent test time: 0.01133 s
Overshoot share of daily exposure: 87.5 %
Ten-year equivalent test time (3650 days): 41.35 s
Ten-year product failed fraction: 292.3 ppm
Equivalent test time to 100 ppm: 31.62 s
Time to 100 ppm: 7.648 years of 365 days
Time to 100 ppm, overshoot period unstressed: 61.21 years
Mean field: 5.173 MV/cm
Mean temperature: 344.90 K
True exposure / exposure at mean stress: 66.53
Ripple 0.5 MV/cm amplitude: mean rate factor: 1.925
Ramp 1 MV/cm/s: 63.2% breakdown field: 12.33 MV/cm
Neglected, reciprocal-field law: ten-year xi: 0.402 s
Neglected, reciprocal-field law: ten-year F: 2.611e-06 ppm
Neglected, field-temperature coupling: ten-year xi: 38.4 s
Gamma 3.0 cm/MV: ten-year F: 1.809e+05 ppm
Gamma 4.0 cm/MV: ten-year F: 0.5512 ppm
1 nm thin spot: overshoot field: 8.167 MV/cm
1 nm thin spot: overshoot rate factor: 59.34
Trapped sheet 1e12 cm^-2: field shift: 0.232 MV/cm
Trapped sheet: rate factor: 2.252
Field spread 0.1 MV/cm: ten-year mean F: 776.8 ppm
Field spread: small-F factor: 2.664
Tunnel current at test field: 0.003798 A/cm^2
Tunnel heating at test field: 0.001329 K
Tunnel current at ramp breakdown: 0.5568 A/cm^2
Tunnel heating at ramp breakdown: 0.2403 K
all good
```
